# Thermal expansion as a velocity constraint in low-Mach reactor flow, part 2

Cold hydrogen flows from a showerhead down onto a wide, hot susceptor. We want to know where the gas expands and how fast. Units are SI unless stated.

The gas has velocity \(\mathbf u\), density \(\rho\), temperature \(T\), mean molar mass \(W\), viscosity \(\mu\), thermal conductivity \(k\), heat capacity per unit mass at constant pressure \(c_p\), heat-capacity ratio \(\gamma\) and Mach number \(M\). The molar gas constant is \(R\), and \(D/Dt\) is the rate of change following the gas. The pressure is \(p=p_0+p_1\), with \(p_0\) uniform and \(p_1\) small. For an ideal gas

\[
\nabla\cdot\mathbf u=\frac{D\ln T}{Dt}-\frac{D\ln p}{Dt}-\frac{D\ln W}{Dt}. \tag{2}
\]

With fixed composition and constant \(p_0\), this becomes

\[
\boxed{\;\nabla\cdot\mathbf u=\frac{D\ln T}{Dt}=\frac{\partial\ln T}{\partial t}+\mathbf u\cdot\nabla\ln T\;} \tag{3}
\]

Without volumetric heat sources or viscous heating,

\[
\nabla\cdot\mathbf u=\frac{D\ln T}{Dt}=\frac{\gamma-1}{\gamma p_0}\nabla\cdot(k\nabla T), \tag{11}
\]

and the volume of a small parcel is proportional to its temperature.

At height \(z\) above the susceptor and distance \(r\) from the axis, the steady flow has \(u_r=rV(z)\), \(u_z=w(z)\) and \(T=T(z)\). With a prime for \(d/dz\) and a constant \(\Lambda\), it obeys

\[
(\rho w)'+2\rho V=0 . \tag{12}
\]

\[
2V+w'=\frac{wT'}{T}. \tag{13}
\]

\[
\rho(wV'+V^2)=-\Lambda+(\mu V')',\qquad \frac{\partial p_1}{\partial r}=\Lambda r . \tag{14}
\]

\[
\rho c_pwT'=(kT')' . \tag{15}
\]

At the susceptor, \(z=0\), \(V=w=0\) and \(T=T_s\). At the showerhead, \(z=L\), \(V=0\), \(w=-w_{\rm in}\) and \(T=T_{\rm in}\). The subscript "in" marks inlet values, and \(\mu\) and \(k\) vary as \((T/T_{\rm in})^n\). The Reynolds and Péclet numbers are

\[
\mathrm{Re}=\frac{\rho_{\rm in}w_{\rm in}L}{\mu_{\rm in}},\qquad
\mathrm{Pe}=\frac{\rho_{\rm in}c_pw_{\rm in}L}{k_{\rm in}} .
\]

The numerical output also lists tests on heated gas columns and a frictionless duct. Its "simple law" is (3) and its "general law" is

\[
\nabla\cdot\mathbf u=\frac{(\gamma-1)H-dp_0/dt}{\gamma p_0}. \tag{8}
\]

Here \(H\) is the heat supplied per unit volume and time. In the duct, with speed \(u\) at distance \(x\),

\[
\frac{u\,d\ln T/dx}{du/dx}=1-\gamma M^2 . \tag{5}
\]

### Parameters

The gas is hydrogen at 100 Torr, which is 13 332 Pa. The gap is 30 mm, the inlet speed 0.50 m/s, and the temperatures are 300 K and 1300 K. The rough inlet values \(\mu_{\rm in}=8.9\times10^{-6}\) Pa s and \(k_{\rm in}=0.18\) W/(m K) are used with \(n=0.70\). Taking \(\gamma=1.4\) and \(W=2.016\) g/mol gives \(c_p=3.5R/W=14\,435\) J/(kg K). The inlet density is

\[
\rho_{\rm in}=\frac{p_0W}{RT_{\rm in}}
=\frac{13\,332\times2.016\times10^{-3}}{8.314\times300}
=0.01078\ \mathrm{kg/m^3}.
\]

The two flow numbers follow:

\[
\mathrm{Re}=\frac{0.01078\times0.50\times0.030}{8.9\times10^{-6}}\approx18,
\]
\[
\mathrm{Pe}=\frac{0.01078\times14\,435\times0.50\times0.030}{0.18}\approx13 .
\]

The Péclet number compares heat carried by the flow with heat conducted across the gap. At 13, the incoming stream keeps the gas near the showerhead cold, but conduction from the susceptor still heats the gas over much of the gap.

### Where the gas expands

The solution gives the following values. The last column is the sum of the two before it.

| \(z\) (mm) | \(T\) (K) | \(2V\) (1/s) | \(w'\) (1/s) | \(\nabla\cdot\mathbf u\) (1/s) |
|---:|---:|---:|---:|---:|
| 0.30 | 1287 | 2.405 | −2.393 | 0.012 |
| 6.00 | 1026 | 38.18 | −32.70 | 5.48 |
| 17.13 | 478 | 44.77 | −10.04 | 34.73 |
| 24.00 | 320 | 20.62 | −8.32 | 12.30 |

The divergence peaks 17.1 mm above the susceptor, in the upper half of the gap, where the gas is at 478 K. There \(w=-0.4203\) m/s and \(T'=-39.51\) K/mm, so (13) gives

\[
\frac{wT'}{T}=\frac{(-0.4203)(-39\,510)}{478.2}=34.7\ \mathrm{s^{-1}} .
\]

Differencing the velocity components at this height gives 34.727 per second, and the conduction form in (11) gives 34.725 per second. The corresponding heating per unit volume is

\[
\frac{\gamma p_0}{\gamma-1}\nabla\cdot\mathbf u
=3.5\times13\,332\times34.7=1.6\times10^6\ \mathrm{W/m^3}.
\]

The small divergence beside the susceptor follows from the boundary conditions. Since \(V(0)=0\), write \(V\approx az\) close to the surface. Equation (12) then gives \((\rho w)'\approx-2\rho_saz\), where \(\rho_s\) is the density at the surface. With \(w(0)=0\), integration gives \(w\approx-az^2\). Equation (13) becomes

\[
\nabla\cdot\mathbf u\approx\frac{a|T'(0)|}{T_s}\,z^2 . \tag{16}
\]

The gas at the surface is hottest, but it does not move towards hotter gas and is not being heated. Heat passes through this layer by conduction and is deposited higher up, in the gas that arrives cold.

Equation (16) can be compared with the table. At 0.30 mm, \(2V=2.405\) per second gives \(az=1.20\) per second and \(az^2=3.6\times10^{-4}\) m/s. The temperature falls from 1300 K to 1287.2 K over this distance, a slope of 43 K/mm. The estimate is \(3.6\times10^{-4}\times43\,000/1300=0.012\) per second, as tabulated.

There is a numerical consequence. At 0.30 mm the terms \(2V\) and \(w'\) cancel to 0.5 percent of either one. An error of that relative size in one of them is as large as the divergence itself. Near the surface the right side of (13) is the safer way to evaluate it.

### The shape of an expanding parcel

At every height in the table \(w'\) is negative. At these heights a parcel is therefore being squeezed vertically while its total volume grows. At the showerhead itself \(V=0\), so \(w'\) equals the divergence and is positive, about 1.25 per second. To see this, follow a thin disc centred on the axis, with area \(A\) and thickness \(h\). Its radius grows at the rate \(rV\) and its two faces move with the local \(w\), so

\[
\frac{D\ln A}{Dt}=2V,\qquad \frac{D\ln h}{Dt}=w' .
\]

The sum is \(D\ln(Ah)/Dt=\nabla\cdot\mathbf u\), as it must be.

A disc 0.06 mm thick was followed from 27.0 mm to 4.5 mm. The descent takes 82 ms. Its area grows by a factor 25.67 and its thickness falls to 0.1404 of the initial value, so the volume ratio is

\[
25.67\times0.1404=3.60 .
\]

Its temperature rises from 304.6 K to 1098.2 K, a ratio of 3.61. The unrounded ratios are both 3.6058. A slowing vertical flow is thus compatible with thermal expansion, because the radial flow carries away more volume than the vertical flow delivers.

The area factor also shows how strongly the flow spreads. The radius grows by \(\sqrt{25.67}=5.07\). With a susceptor of radius 100 mm, a parcel must start within about 20 mm of the axis if it is to descend to 4.5 mm before reaching the edge.

### Volume balance across the gap

Integrate the divergence over a cylinder of radius \(r_0\) that spans the gap. The side outflow is \(2\pi r_0\int_0^Lr_0V\,dz\), and the inflow is \(\pi r_0^2w_{\rm in}\). Dividing by the area \(\pi r_0^2\) and using (11) gives

\[
2\int_0^LV\,dz-w_{\rm in}
=\frac{\gamma-1}{\gamma p_0}\bigl[kT'\bigr]_0^L
=\frac{\gamma-1}{\gamma p_0}(q_s-q_t). \tag{17}
\]

Here \(q=-kT'\) is the upward conductive heat flux, with \(q_s\) its value leaving the susceptor and \(q_t\) its value entering the showerhead. The radial conductive flux is zero because \(T\) depends on \(z\) alone.

The solution has \(q_s=2.133\) W/cm² and \(q_t=0.014\) W/cm². The net input is 2.119 W/cm², or 21 190 W/m², and the right side of (17) is

\[
\frac{0.4}{1.4\times13\,332}\times21\,190=0.454\ \mathrm{m/s}.
\]

The velocity field gives an inflow of 0.500 m/s and a side outflow of 0.954 m/s, both per unit susceptor area. Their difference is the same 0.454 m/s. At this inlet speed, a calculation that imposed zero divergence would have a side outflow of 0.500 m/s. That is 48 percent below the value found here.

The outflow also gives the mean temperature of the departing gas. The mass leaving through the side per unit height is proportional to \(2\rho V\), and the volume per unit mass is proportional to \(T\). The ratio of outflow to inflow is therefore the flux-weighted mean temperature divided by \(T_{\rm in}\). This mean is \(300\times0.9543/0.5000\approx573\) K, far below the susceptor temperature. Most of the gas leaves without coming close to the susceptor.

### Size of the neglected effects

The largest Mach number over the susceptor is 0.0014, and \(\gamma M^2\) is \(2.7\times10^{-6}\). The radial pressure drop is \(3.4\times10^{-6}\) of \(p_0\), and the hydrostatic difference is \(2.4\times10^{-7}\) of \(p_0\). A bound on the radial part of \(D\ln p/Dt\) is \(1.8\times10^{-4}\) per second, against a peak divergence of 35 per second.

The relative error is not uniform, however. Near the surface the radial pressure term varies as \(z\), while the divergence (16) varies as \(z^2\). At the susceptor edge, \(r=100\) mm, their ratio is

\[
\frac{V|\Lambda|r^2/p_0}{az^2|T'(0)|/T_s}
=\frac{|\Lambda|r^2}{p_0}\,\frac{T_s}{|T'(0)|\,z}.
\]

The first factor is twice the relative radial pressure drop, \(6.8\times10^{-6}\). With \(T_s/|T'(0)|=1300/43\approx30\) mm, the two terms become equal at about 0.2 µm. The mean free path at the susceptor is 5.4 µm, so the continuum description has ended before this matters.

Viscous heating by the radial shear is at most \(2.5\times10^{-6}\) of the peak conductive heating. It is not small compared with the local conductive heating right at the surface, where the latter vanishes. At the susceptor edge the two are equal about 26 µm above the surface if the gas does not slip along it. This is only about five mean free paths, and a first-order slip correction lowers the height to about 20 µm. Below that height the conduction form in (11) needs the viscous term, while (3) does not. A drift of the chamber pressure by 1 percent per second would make the pressure term in (2) equal to \(2.9\times10^{-4}\) of the peak divergence. For full thermal accommodation, the temperature jump between the susceptor and the adjacent gas is about 0.4 K. Poorer accommodation makes it larger.

The heat capacity of hydrogen at 1300 K is about 8 percent above the constant value \(3.5R/W\) used here. A harmonic-oscillator estimate of molecular vibration gives only about 5 percent, because it omits anharmonicity, the coupling between vibration and rotation, and the centrifugal stretching of the rotating molecule. The stretching accounts for about half of the difference. The larger heat capacity leaves (3) untouched but changes the temperature profile. It also lowers the factor \(R/(Wc_p)=(\gamma-1)/\gamma\) in (11) by about 7 percent in the hottest gas.

The digits quoted for the flow are those of the model with its rough, simplified gas properties. More detailed temperature-dependent values of \(\mu\), \(k\) and \(c_p\) shift them by an amount that depends on the data chosen. With a handbook table that has \(k=0.57\) W/(m K) at 1300 K, the peak divergence is about 4 percent higher, the heat flux from the susceptor about 6 percent higher and the side outflow about 2 percent higher. With kinetic-theory estimates using the modified Eucken relation, which give \(k=0.52\) W/(m K) there, the peak is almost unchanged, and the other two rise by about 2.5 and 0.7 percent. The plain Eucken relation gives \(k=0.48\) W/(m K) and lowers the three by about 2, 2.4 and 1.5 percent.

Buoyancy needs separate care, because the hot surface lies below the cold one. In the one-dimensional solution gravity changes only the vertical pressure profile. A real gap could also develop convection rolls. The Rayleigh number,

\[
\mathrm{Ra}=\frac{g(T_s/T_{\rm in}-1)L^3}{\nu\alpha},
\]

is about 920 when the kinematic viscosity \(\nu\) and thermal diffusivity \(\alpha\) take their inlet values. Here \(g\) is the gravitational acceleration. Both \(\nu\) and \(\alpha\) vary as \(T^{1.7}\) in this model, so values from the hotter gas give a smaller number. This estimate does not decide the stability of the flow. Rolls would change the velocity and temperature fields, but (3) would still hold in them.

### Relation to a real reactor

The pressure, carrier gas and susceptor temperature lie in the regime of reduced-pressure silicon epitaxy. The inlet flow over a susceptor of radius 100 mm is 113 litres per minute at 0 °C and 1 atm. The showerhead at 300 K is also an idealization, since a plate facing a 1300 K susceptor is heated by radiation unless it is strongly cooled. If the gas entered at 400 K, the largest possible expansion would be 1300/400 = 3.25 instead of 4.33.

Deposition itself breaks two assumptions. A silane mole fraction of \(10^{-3}\) changes \(\ln W\) by 0.015 if the silane is fully removed. This is 1 percent of the change 1.47 in \(\ln T\) across the gap, although the local ratio depends on the concentration profile.

Deposition also draws gas into the surface. The silane mass fraction is \(10^{-3}\times32.12/2.046=0.0157\). Suppose all the silane entering above the susceptor were consumed there, and ignore the hydrogen that the reaction returns. The normal speed at the surface would then be \(0.0157\times0.50\times4.33=0.034\) m/s. With the temperature gradient held fixed, the temperature term at the surface would be \(0.034\times43\,000/1300\approx1.1\) per second instead of zero. This is an upper estimate for the surface average, about 3 percent of the peak.

For a richer precursor mixture, the molar-mass term in (2) and the surface velocity should both be kept. The remaining inputs and profile values are in the numerical output.

## Calculated quantities

```
TESTS (column errors relative to largest divergence)
open column, slow heating: simple-law error 1.2e-03
open column, 10x faster: simple-law error 9.8e-02
sealed column: simple-law error 0.97, general law 2.5e-04
sealed column, coarser integrator (RK45, 1e-7): general law 1.3e-02
duct: local Mach 0.0110, (u dlnT/dx)/(du/dx) = 0.999830
duct: local Mach 0.1105, (u dlnT/dx)/(du/dx) = 0.982910
duct: local Mach 0.3396, (u dlnT/dx)/(du/dx) = 0.838517
INPUTS
pressure 100 Torr = 13332 Pa; T inlet 300 K, susceptor 1300 K
gap 30 mm, inlet speed 0.50 m/s, susceptor radius 100 mm
viscosity 8.9e-06 Pa s, conductivity 0.18 W/(m K) at inlet; both as T^0.70
molar mass 2.016 g/mol, gamma 1.4, cp 14435 J/(kg K)
inlet density 0.01078 kg/m3, inlet flow 113 slm (0 C, 1 atm)
Reynolds 18.16, Peclet 12.96, Prandtl 0.714
PROFILE: z mm | T K | w m/s | 2V | dw/dz | sum | w dlnT/dz | conduction (last five 1/s)
  0.30   1287.2  -0.00036    2.405   -2.393    0.012    0.012    0.012
  3.00   1168.0  -0.03270   21.789  -20.511    1.278    1.278    1.279
  6.00   1026.0  -0.11474   38.175  -32.700    5.475    5.475    5.476
 17.13    478.2  -0.42030   44.771  -10.044   34.727   34.727   34.725
 18.00    445.5  -0.42805   42.105   -7.889   34.217   34.217   34.214
 24.00    319.8  -0.46966   20.622   -8.319   12.303   12.303   12.304
peak divergence 34.73 1/s at z = 17.13 mm
dT/dz at peak -39.51 K/mm
VOLUME BALANCE (per susceptor area)
heat flux from susceptor 2.133 W/cm2, into showerhead 0.01354 W/cm2
inflow 0.5000 m/s, side outflow 0.9543 m/s
excess 0.4543 m/s, from heat 0.4543 m/s
PARCEL
z from 27.0 to 4.5 mm in 82.0 ms
T from 304.6 to 1098.2 K, ratio 3.6058
area ratio 25.6749, thickness ratio 0.1404, volume ratio 3.6058
NEGLECTED EFFECTS
largest Mach number 1.39e-03, gamma*M^2 2.7e-06
radial pressure drop/p0 3.4e-06, hydrostatic/p0 2.4e-07
bound on radial Dlnp/Dt 1.8e-04 1/s
viscous heating/peak heating 2.5e-06
silane fraction 1e-03: change of ln W 0.0148, change of ln T 1.4663
p0 drift of 1 percent per s / peak divergence 2.9e-04
mean free path at susceptor 5.41 um, temperature jump 0.38 K (full accommodation)
vibrational addition to cp at susceptor 5.4 percent (rough vibrational temperature 6300 K)
Rayleigh number with inlet properties 923
```
